# Debugging a numerical check: The capacitance cost of a van der Waals gap under a gate

```python
"""
Result under test: a gap of thickness d and permittivity eps_g between a 2D
channel and its gate dielectric adds eps_ox*d/eps_g to the equivalent oxide
thickness (EOT); for d = 0.3 nm, eps_g = 1, eps_ox = 3.9 this is about 1.2 nm.

Gaussian units: lengths in nm, energies in eV, E2 = e^2 in eV nm.
n = electrons per area (nm^-2), S = sum of thickness/permittivity (nm),
capacitance per area C = 1/(4 pi S) (nm^-1), EOT = eps_ox/(4 pi C).
D = density of states per area and energy, mu = Fermi level above band edge.
Material parameters are rough typical values for MoS2 under HfO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, ndtr

PI4 = 4 * np.pi
E2 = sc.e / (PI4 * sc.epsilon_0) * 1e9             # eV nm
HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # hbar^2/2m, eV nm^2

eps_ox = 3.9
d_gap, eps_gap = 0.3, 1.0
d_hfo2, eps_hfo2 = 4.0, 20.0
d_channel, eps_channel = 0.6, 6.0
mass, degeneracy = 0.5, 4          # two spins times two valleys
temperature = 300.0
density = 0.1                      # nm^-2
kT = sc.k * temperature / sc.e

channel = (d_channel, eps_channel)
gap = (d_gap, eps_gap)
hfo2 = (d_hfo2, eps_hfo2)


def poisson_eot(layers, cloud_width=1e-4, cells=200):
    """EOT from a finite-volume Poisson solution.

    The first layer holds the charge, centred in it; the field vanishes at
    its outer face, and the gate after the last layer is at zero potential.
    """
    h = np.concatenate([np.full(cells, t / cells) for t, _ in layers])
    eps = np.concatenate([np.full(cells, k) for _, k in layers])
    z = np.concatenate([[0.0], np.cumsum(h)])[:-1]
    volume = 0.5 * (h + np.concatenate([[0.0], h[:-1]]))
    thickness = layers[0][0]
    charge = np.exp(-0.5 * ((z - thickness / 2) / cloud_width)**2) * volume
    charge[z > thickness + 1e-9] = 0.0
    charge /= charge.sum()
    link = eps / h
    bands = np.zeros((3, len(h)))
    bands[1] = link
    bands[1, 1:] += link[:-1]
    bands[0, 1:] = -link[:-1]
    bands[2, :-1] = -link[:-1]
    energy = solve_banded((1, 1), bands, PI4 * E2 * density * charge)
    return eps_ox * np.dot(charge, energy) / (PI4 * E2 * density)


# Derived results for the layers
penalty = eps_ox * d_gap / eps_gap
eot_hfo2 = eps_ox * d_hfo2 / eps_hfo2
eot_both = eot_hfo2 + penalty
eot_channel = eps_ox * (d_channel / 2) / eps_channel

# Series law for a charge sheet, and gap share for sheet and cloud
full_eot = poisson_eot([channel, gap, hfo2])
assert abs(full_eot - (eot_both + eot_channel)) < 1e-6
for width in (1e-4, 0.1):
    share = (poisson_eot([channel, gap, hfo2], width)
             - poisson_eot([channel, hfo2], width))
    assert abs(share - penalty) < 1e-6

# Definition of EOT: SiO2 thickness that can replace the gap
replacement = brentq(
    lambda x: poisson_eot([channel, (x, eps_ox), hfo2]) - full_eot, 0.1, 5)
assert abs(replacement - penalty) < 1e-6
assert abs(replacement - 1.2) < 0.05

# HfO2 thickness that costs as much as the gap
hfo2_equal = eps_hfo2 * d_gap / eps_gap
thicker = poisson_eot([channel, (d_hfo2 + hfo2_equal, eps_hfo2)])
assert abs(thicker - full_eot) < 1e-6

# A huge dielectric constant leaves the gap penalty in place
floor = poisson_eot([channel, gap, (d_hfo2, 1e4)]) - eot_channel
assert abs(floor - penalty) < 0.005

# Channel filling: Fermi statistics and quantum capacitance
dos = degeneracy * mass / (PI4 * HB2M)             # eV^-1 nm^-2


def filled(mu):
    """Electron density by direct integration over the band."""
    top = max(mu, 0.0) + 40 * kT
    return quad(lambda en: dos * expit((mu - en) / kT), 0, top,
                epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def density_at(gate_energy, S):
    mu = brentq(lambda m: m + PI4 * E2 * filled(m) * S - gate_energy,
                -1.0, 2.0, xtol=1e-14)
    return filled(mu)


mu_op = kT * np.log(np.expm1(density / (dos * kT)))
assert abs(filled(mu_op) / density - 1) < 1e-8
S_without = (eot_hfo2 + eot_channel) / eps_ox
S_with = S_without + d_gap / eps_gap
inverse_cq = 1 / (E2 * dos * (1 - np.exp(-density / (dos * kT))))
eot_quantum = eps_ox * inverse_cq / PI4

inverse_c = []
step = 1e-3
for S in (S_without, S_with):
    gate_energy = mu_op + PI4 * E2 * density * S
    slope = (density_at(gate_energy + step, S)
             - density_at(gate_energy - step, S)) / (2 * step)
    inverse_c.append(1 / (E2 * slope))
    assert abs(inverse_c[-1] / (PI4 * S + inverse_cq) - 1) < 1e-4
assert abs((inverse_c[1] - inverse_c[0]) / (PI4 * d_gap / eps_gap) - 1) < 1e-3

gate_with = mu_op + PI4 * E2 * density * S_with
density_without = density_at(gate_with, S_without)
assert density_without > density


# Rounded dielectric edges: S is the integral of 1/eps(z)
def rounded_penalty(sigma):
    start, stop, points = -d_channel / 2, d_gap + d_hfo2, 460000
    dz = (stop - start) / points
    z = start + (np.arange(points) + 0.5) * dz
    eps = (1 + (eps_channel - 1) * ndtr(-z / sigma)
           + (eps_hfo2 - 1) * ndtr((z - d_gap) / sigma))
    return eps_ox * (np.sum(1 / eps) * dz - S_without)


assert abs(rounded_penalty(0.0005) - penalty) < 0.01
rounded = {s: rounded_penalty(s) for s in (0.025, 0.05)}
assert rounded[0.05] < rounded[0.025] < penalty

# Voltage drops and fields at the operating density
gap_field = PI4 * E2 * density / eps_gap           # V/nm
hfo2_field = PI4 * E2 * density / eps_hfo2
gap_drop = gap_field * d_gap
hfo2_drop = hfo2_field * d_hfo2
breakdown = 4.0                                    # MV/cm, rough
assert 10 * hfo2_field < breakdown


# Tunnelling through barriers that fall linearly
def wkb(phi1, phi2, length, m_rel):
    """Exponent A in the transmission exp(-A)."""
    value = (4 * length / 3 * np.sqrt(m_rel / HB2M)
             * (phi1**1.5 - phi2**1.5) / (phi1 - phi2))
    check = quad(lambda x: 2 * np.sqrt(
        m_rel / HB2M * (phi1 + (phi2 - phi1) * x / length)), 0, length)[0]
    assert abs(value / check - 1) < 1e-8
    return value


affinity, offset, m_hfo2, attempt = 4.0, 2.0, 0.2, 1e15
a_gap = wkb(affinity, affinity - gap_drop, d_gap, 1.0)
a_lowered = wkb(offset - gap_drop, offset - gap_drop - hfo2_drop,
                d_hfo2, m_hfo2)
a_bare = wkb(offset, offset - hfo2_drop, d_hfo2, m_hfo2)
assert a_lowered < a_bare
charge_cm2 = sc.e * density * 1e14
leak_with = charge_cm2 * attempt * np.exp(-a_gap - a_lowered)
leak_without = charge_cm2 * attempt * np.exp(-a_bare)


def micro(eot):
    """Capacitance in uF/cm2 of an SiO2 layer eot nm thick."""
    return eps_ox * sc.epsilon_0 / (eot * 1e-9) * 100


print(f"e^2 = {E2:.4f} eV nm; kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"SiO2 permittivity: {eps_ox}")
print(f"Gap: {d_gap} nm, permittivity {eps_gap}")
print(f"HfO2 (rough): {d_hfo2} nm, permittivity {eps_hfo2}")
print(f"MoS2 (rough): {d_channel} nm, permittivity {eps_channel}")
print(f"MoS2 mass (rough): {mass} m; degeneracy {degeneracy}")
print(f"Electron density: {density * 1e14:.2e} cm^-2")
print(f"Gap penalty, formula: {penalty:.3f} nm EOT")
print(f"SiO2 replacing gap, Poisson: {replacement:.3f} nm")
print(f"EOT of HfO2 alone: {eot_hfo2:.3f} nm")
print(f"EOT of HfO2 + gap: {eot_both:.3f} nm")
print(f"C of HfO2 alone: {micro(eot_hfo2):.2f} uF/cm2")
print(f"C of HfO2 + gap: {micro(eot_both):.2f} uF/cm2")
print(f"C ratio with/without gap: {eot_hfo2 / eot_both:.3f}")
print(f"C of gap alone (upper limit): {micro(penalty):.2f} uF/cm2")
print(f"HfO2 thickness costing the same: {hfo2_equal:.1f} nm")
print(f"Field in gap: {10 * gap_field:.1f} MV/cm")
print(f"Field in HfO2: {10 * hfo2_field:.2f} MV/cm")
print(f"HfO2 breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"Voltage across gap: {gap_drop:.3f} V")
print(f"Voltage across HfO2: {hfo2_drop:.3f} V")
print(f"EOT of half the channel: {eot_channel:.3f} nm")
print(f"Density of states: {dos * 1e14:.2e} eV^-1 cm^-2")
print(f"n/(D kT): {density / (dos * kT):.3f}")
print(f"Fermi level above band edge: {mu_op:.4f} eV")
print(f"EOT of quantum capacitance: {eot_quantum:.3f} nm")
total_with = eps_ox * inverse_c[1] / PI4
total_without = eps_ox * inverse_c[0] / PI4
print(f"Total EOT incl. channel, with gap: {total_with:.3f} nm")
print(f"Total EOT incl. channel, no gap: {total_without:.3f} nm")
print(f"Total C ratio at equal n: {total_without / total_with:.3f}")
print(f"Gate voltage from band edge, with gap: {gate_with:.3f} V")
print(f"n at that voltage, no gap: {density_without * 1e14:.2e} cm^-2")
print(f"n ratio with/without gap: {density / density_without:.3f}")
for sigma, value in rounded.items():
    print(f"Penalty, edges rounded by {sigma} nm: {value:.2f} nm")
base = poisson_eot([channel, hfo2])
for t, k in ((0.2, 1.0), (0.4, 1.0), (0.3, 1.5), (0.3, 2.0)):
    value = poisson_eot([channel, (t, k), hfo2]) - base
    print(f"Penalty, gap {t} nm, permittivity {k}: {value:.2f} nm")
print(f"Barriers (rough): gap {affinity} eV, HfO2 {offset} eV")
print(f"HfO2 tunnel mass (rough): {m_hfo2} m")
print(f"Attempt rate (assumed): {attempt:.0e} s^-1")
print(f"WKB exponent, gap: {a_gap:.1f}")
print(f"WKB exponent, HfO2 behind gap: {a_lowered:.1f}")
print(f"WKB exponent, HfO2 without gap: {a_bare:.1f}")
print(f"Leakage with gap, order of size: {leak_with:.0e} A/cm2")
print(f"Leakage without gap, order of size: {leak_without:.0e} A/cm2")
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 73, in <module>
    assert abs(share - penalty) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program: the test that failed compares the gap's share for a spread-out channel charge, and the two stacks did not hold the same charge cloud. At the channel's upper face the charge weight included half a cell of the next layer, whose cell size differs between the stack with the gap and the one without it, so the cloud shifted slightly. The weights now come from the channel's own cells only, which makes the cloud identical in both stacks. The physics, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -43,10 +43,13 @@
     h = np.concatenate([np.full(cells, t / cells) for t, _ in layers])
     eps = np.concatenate([np.full(cells, k) for _, k in layers])
-    z = np.concatenate([[0.0], np.cumsum(h)])[:-1]
-    volume = 0.5 * (h + np.concatenate([[0.0], h[:-1]]))
+    # Charge weights use the channel's own cells only, so that the cloud
+    # does not depend on the mesh of the layer above.
     thickness = layers[0][0]
-    charge = np.exp(-0.5 * ((z - thickness / 2) / cloud_width)**2) * volume
-    charge[z > thickness + 1e-9] = 0.0
-    charge /= charge.sum()
+    z = np.linspace(0.0, thickness, cells + 1)
+    volume = np.full(cells + 1, thickness / cells)
+    volume[[0, -1]] *= 0.5
+    cloud = np.exp(-0.5 * ((z - thickness / 2) / cloud_width)**2) * volume
+    charge = np.zeros(len(h))
+    charge[:cells + 1] = cloud / cloud.sum()
     link = eps / h
     bands = np.zeros((3, len(h)))
```

Output now:

```
e^2 = 1.4400 eV nm; kT at 300 K = 0.0259 eV
SiO2 permittivity: 3.9
Gap: 0.3 nm, permittivity 1.0
HfO2 (rough): 4.0 nm, permittivity 20.0
MoS2 (rough): 0.6 nm, permittivity 6.0
MoS2 mass (rough): 0.5 m; degeneracy 4
Electron density: 1.00e+13 cm^-2
Gap penalty, formula: 1.170 nm EOT
SiO2 replacing gap, Poisson: 1.170 nm
EOT of HfO2 alone: 0.780 nm
EOT of HfO2 + gap: 1.950 nm
C of HfO2 alone: 4.43 uF/cm2
C of HfO2 + gap: 1.77 uF/cm2
C ratio with/without gap: 0.400
C of gap alone (upper limit): 2.95 uF/cm2
HfO2 thickness costing the same: 6.0 nm
Field in gap: 18.1 MV/cm
Field in HfO2: 0.90 MV/cm
HfO2 breakdown field (rough): 4 MV/cm
Voltage across gap: 0.543 V
Voltage across HfO2: 0.362 V
EOT of half the channel: 0.195 nm
Density of states: 4.18e+14 eV^-1 cm^-2
n/(D kT): 0.926
Fermi level above band edge: 0.0109 eV
EOT of quantum capacitance: 0.085 nm
Total EOT incl. channel, with gap: 2.230 nm
Total EOT incl. channel, no gap: 1.060 nm
Total C ratio at equal n: 0.475
Gate voltage from band edge, with gap: 1.006 V
n at that voltage, no gap: 2.12e+13 cm^-2
n ratio with/without gap: 0.472
Penalty, edges rounded by 0.025 nm: 0.94 nm
Penalty, edges rounded by 0.05 nm: 0.72 nm
Penalty, gap 0.2 nm, permittivity 1.0: 0.78 nm
Penalty, gap 0.4 nm, permittivity 1.0: 1.56 nm
Penalty, gap 0.3 nm, permittivity 1.5: 0.78 nm
Penalty, gap 0.3 nm, permittivity 2.0: 0.59 nm
Barriers (rough): gap 4.0 eV, HfO2 2.0 eV
HfO2 tunnel mass (rough): 0.2 m
Attempt rate (assumed): 1e+15 s^-1
WKB exponent, gap: 5.9
WKB exponent, HfO2 behind gap: 20.7
WKB exponent, HfO2 without gap: 24.7
Leakage with gap, order of size: 4e-03 A/cm2
Leakage without gap, order of size: 3e-02 A/cm2
PASS
```
